# Copper thickness from sheet resistance during oxidation: the thick-film Fuchs law: verification in Python

```python
"""Remaining copper thickness from sheet resistance.

Result under test: the thick-film Fuchs law with diffuse surfaces,
    R = (rho/t) * (1 + a/t),  a = 3*lambda/8,
has the positive solution t = (s + sqrt(s*s + 4*a*s))/2, s = rho/R.
R: sheet resistance (ohm per square); rho: bulk resistivity;
lambda: bulk mean free path; t: metal thickness; k = t/lambda.
Lengths are in nm. Resistivities are in nano-ohm metre = ohm nm.
The thick-film law is compared with the full Fuchs theory and with
a finite-difference solution of the Boltzmann equation.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expn

R = 0.3
rho = 17.0
mfp = 39.0


def boltzmann_ratio(k, specular=0.0, cells=2000, sweeps=4):
    """Film/bulk conductivity from mu*dg/dx + g = 1, x = z/lambda."""
    x, w = np.polynomial.legendre.leggauss(60)
    mu, w = (x + 1) / 2, w / 2
    h = k / cells
    decay = (mu / h - 0.5) / (mu / h + 0.5)
    source = 1 / (mu / h + 0.5)
    g = np.zeros_like(mu)
    for _ in range(sweeps):
        # Symmetry: the wave arriving at one surface mirrors the other.
        g = specular * g
        depth_sum = np.zeros_like(mu)
        for _ in range(cells):
            new = decay * g + source
            depth_sum += (g + new) / 2
            g = new
        if specular == 0:
            break
    return np.sum(w * 1.5 * (1 - mu**2) * depth_sum / cells)


def full_ratio(k):
    return 1 - 3/(8*k) + 3/(2*k) * (expn(3, k) - expn(5, k))


def thick_sheet(t, resistivity=rho, path=mfp):
    return resistivity / t * (1 + 3 * path / (8 * t))


def full_sheet(t):
    return rho / (t * full_ratio(t / mfp))


def thick_thickness(sheet, resistivity=rho, path=mfp):
    s_loc, a_loc = resistivity / sheet, 3 * path / 8
    return (s_loc + np.sqrt(s_loc**2 + 4 * a_loc * s_loc)) / 2


def numeric_thickness(sheet, resistivity=rho, path=mfp):
    return brentq(lambda t: thick_sheet(t, resistivity, path) - sheet,
                  1.0, 5000.0, xtol=1e-11)


# Full transport formula against the differential equation.
transport_error = 0.0
for k_test in (0.5, 1.8, 5.0):
    error = abs(boltzmann_ratio(k_test) - full_ratio(k_test))
    transport_error = max(transport_error, error)
assert transport_error < 1e-5

# Thick-film coefficient, for diffuse and half-specular surfaces.
k_thick = 20.0
coef_diffuse = k_thick * (1 - boltzmann_ratio(k_thick))
coef_half = k_thick * (1 - boltzmann_ratio(k_thick, specular=0.5))
assert abs(coef_diffuse - 3 / 8) < 1e-4
assert abs(coef_half - 3 / 16) < 1e-4

# Inversion of the requested law.
s = rho / R
a = 3 * mfp / 8
t = thick_thickness(R)
roots = np.roots([R, -rho, -rho * a])
assert np.sum(roots > 0) == 1 and np.sum(roots < 0) == 1
assert abs(t - numeric_thickness(R)) < 1e-7

# Full Fuchs inversion, checked by the differential equation.
t_full = brentq(lambda y: full_sheet(y) - R, 10, 500, xtol=1e-11)
t_lin = s + a
R_boltzmann = rho / (t_full * boltzmann_ratio(t_full / mfp))
assert abs(R_boltzmann / R - 1) < 2e-5
assert s < t < t_full < t_lin

# Size of the difference between the forms in a much thicker film.
R_low = 0.05
t_low = thick_thickness(R_low)
t_low_full = brentq(lambda y: full_sheet(y) - R_low, 50, 2000, xtol=1e-11)
gap_formula = a**2 / (t_low + a)
assert abs((t_low_full - t_low) / gap_formula - 1) < 1e-3

# Range where the resistivity form overestimates the conductance.
k_cross = brentq(lambda k: 1 / (1 + 3/(8*k)) - full_ratio(k), 0.02, 1)
for k_test in np.geomspace(1.01 * k_cross, 50, 300):
    assert 1 / (1 + 3/(8*k_test)) > full_ratio(k_test)
assert t / mfp > k_cross

# Logarithmic sensitivities by repeated numerical inversion.
sens_R = -(t + a) / (t + 2 * a)
sens_rho = (t + a) / (t + 2 * a)
sens_mfp = a / (t + 2 * a)
d = 1e-4
up, down = np.exp(d), np.exp(-d)
num_R = np.log(numeric_thickness(R*up) / numeric_thickness(R*down)) / (2*d)
num_rho = np.log(numeric_thickness(R, rho*up)
                 / numeric_thickness(R, rho*down)) / (2*d)
num_mfp = np.log(numeric_thickness(R, rho, mfp*up)
                 / numeric_thickness(R, rho, mfp*down)) / (2*d)
assert abs(num_R - sens_R) < 1e-6
assert abs(num_rho - sens_rho) < 1e-6
assert abs(num_mfp - sens_mfp) < 1e-6

# Grain boundaries: rough grain size and reflection probability.
grain, reflection = 70.0, 0.3
alpha = mfp / grain * reflection / (1 - reflection)
grain_ratio = quad(lambda c: 3 * c**3 / (c + alpha), 0, 1)[0]
grain_closed = 1 - 1.5*alpha + 3*alpha**2 - 3*alpha**3*np.log(1 + 1/alpha)
assert abs(grain_ratio - grain_closed) < 1e-10
grain_factor = 1 / grain_ratio
# Scaling rho up and lambda down keeps the surface term unchanged.
t_grain = thick_thickness(R, rho * grain_factor, mfp / grain_factor)

# Reading the resistance hot, with rho*lambda constant.
T_room, T_hot, temp_coef = 293.0, 473.0, 0.0039
hot_factor = 1 + temp_coef * (T_hot - T_room)
t_hot = thick_thickness(R, rho * hot_factor, mfp / hot_factor)

# Half-specular surfaces.
t_half = thick_thickness(R, rho, mfp * 0.5)

# Parallel conductors: rough liner and oxide parameters.
liner_rho, liner_t = 2000.0, 5.0
oxide_rho, oxide_t = 1e9, 30.0
liner_sheet, oxide_sheet = liner_rho / liner_t, oxide_rho / oxide_t
t_liner = thick_thickness(1 / (1/R - 1/liner_sheet))
oxide_share = R / oxide_sheet

# Two equal regions in series, thinner and thicker than the mean.
spread = 0.10
t_uneven = brentq(lambda y: (thick_sheet(y * (1 - spread))
                            + thick_sheet(y * (1 + spread))) / 2 - R,
                 10, 500)

print(f"Sheet resistance R: {R:.3f} ohm per square")
print(f"Bulk resistivity rho: {rho:.1f} nano-ohm metre")
print(f"Mean free path lambda: {mfp:.1f} nm")
print(f"Bulk-only thickness s = rho/R: {s:.2f} nm")
print(f"Surface length a = 3 lambda/8: {a:.3f} nm")
print(f"Square root in the solution: {np.sqrt(s*s + 4*a*s):.2f} nm")
print(f"Thick-film Fuchs thickness t: {t:.2f} nm")
print(f"Rejected negative root: {min(roots):.2f} nm")
print(f"Film resistivity R t: {R*t:.2f} nano-ohm metre")
print(f"Resistivity ratio 1 + a/t: {1+a/t:.4f} (no unit)")
print(f"Thickness ratio k = t/lambda: {t/mfp:.3f} (no unit)")
print(f"Thick-film t minus bulk-only s: {t-s:.2f} nm")
print(f"Same, as share of t: {100*(t-s)/t:.1f} percent")
print(f"Conductivity-form thickness s + a: {t_lin:.2f} nm")
print(f"Full Fuchs thickness: {t_full:.2f} nm")
print(f"Full Fuchs minus thick-film t: {t_full-t:.2f} nm")
print(f"Conductivity form minus full Fuchs: {t_lin-t_full:.2f} nm")
print(f"Full Fuchs R at thick-film t: {full_sheet(t):.4f} ohm per square")
print(f"Crossover k of the two laws: {k_cross:.4f} (no unit)")
print(f"Largest transport test error: {transport_error:.1e} (no unit)")
print(f"Numerical diffuse coefficient: {coef_diffuse:.5f} (no unit)")
print(f"Numerical half-specular coefficient: {coef_half:.5f} (no unit)")
print(f"Sensitivity dln t/dln R: {sens_R:.4f} (no unit)")
print(f"Sensitivity dln t/dln rho: {sens_rho:.4f} (no unit)")
print(f"Sensitivity dln t/dln lambda: {sens_mfp:.4f} (no unit)")
print(f"Thickness error for 1 percent in R: {0.01*abs(sens_R)*t:.2f} nm")
print(f"Rough grain size: {grain:.0f} nm")
print(f"Rough grain reflection: {reflection:.1f} (no unit)")
print(f"Grain parameter alpha: {alpha:.3f} (no unit)")
print(f"Grain resistivity factor: {grain_factor:.3f} (no unit)")
print(f"Thickness with grain boundaries: {t_grain:.1f} nm")
print(f"Shift from grain boundaries: {t_grain-t:+.1f} nm")
print(f"Room and hot temperatures: {T_room:.0f}, {T_hot:.0f} K")
print(f"Rough temperature coefficient: {temp_coef:.4f} per K")
print(f"Hot bulk resistivity: {rho*hot_factor:.1f} nano-ohm metre")
print(f"Hot mean free path: {mfp/hot_factor:.1f} nm")
print(f"Thickness if R was read hot: {t_hot:.1f} nm")
print(f"Shift from hot reading: {t_hot-t:+.1f} nm")
print(f"Thick-film t with half-specular surfaces: {t_half:.2f} nm")
print(f"Thick-film shift from half-specular surfaces: {t_half-t:+.2f} nm")
print(f"Rough beta-Ta liner resistivity: {liner_rho:.0f} nano-ohm metre")
print(f"Ta liner thickness: {liner_t:.0f} nm")
print(f"Ta liner sheet resistance: {liner_sheet:.0f} ohm per square")
print(f"Shift from Ta liner current: {t_liner-t:+.3f} nm")
print(f"Rough Cu2O resistivity: {oxide_rho*1e-9:.0f} ohm metre")
print(f"Rough Cu2O thickness: {oxide_t:.0f} nm")
print(f"Cu2O sheet resistance: {oxide_sheet:.1e} ohm per square")
print(f"Current share of Cu2O: {oxide_share:.1e} (no unit)")
print(f"Thickness variation in series: {100*spread:.0f} percent")
print(f"Mean thickness with variation: {t_uneven:.2f} nm")
print(f"Shift from thickness variation: {t_uneven-t:+.2f} nm")
print("all good")
```

It prints:

```
Sheet resistance R: 0.300 ohm per square
Bulk resistivity rho: 17.0 nano-ohm metre
Mean free path lambda: 39.0 nm
Bulk-only thickness s = rho/R: 56.67 nm
Surface length a = 3 lambda/8: 14.625 nm
Square root in the solution: 80.78 nm
Thick-film Fuchs thickness t: 68.73 nm
Rejected negative root: -12.06 nm
Film resistivity R t: 20.62 nano-ohm metre
Resistivity ratio 1 + a/t: 1.2128 (no unit)
Thickness ratio k = t/lambda: 1.762 (no unit)
Thick-film t minus bulk-only s: 12.06 nm
Same, as share of t: 17.5 percent
Conductivity-form thickness s + a: 71.29 nm
Full Fuchs thickness: 70.62 nm
Full Fuchs minus thick-film t: 1.89 nm
Conductivity form minus full Fuchs: 0.68 nm
Full Fuchs R at thick-film t: 0.3101 ohm per square
Crossover k of the two laws: 0.0950 (no unit)
Largest transport test error: 6.9e-09 (no unit)
Numerical diffuse coefficient: 0.37500 (no unit)
Numerical half-specular coefficient: 0.18750 (no unit)
Sensitivity dln t/dln R: -0.8507 (no unit)
Sensitivity dln t/dln rho: 0.8507 (no unit)
Sensitivity dln t/dln lambda: 0.1493 (no unit)
Thickness error for 1 percent in R: 0.58 nm
Rough grain size: 70 nm
Rough grain reflection: 0.3 (no unit)
Grain parameter alpha: 0.239 (no unit)
Grain resistivity factor: 1.341 (no unit)
Thickness with grain boundaries: 85.7 nm
Shift from grain boundaries: +16.9 nm
Room and hot temperatures: 293, 473 K
Rough temperature coefficient: 0.0039 per K
Hot bulk resistivity: 28.9 nano-ohm metre
Hot mean free path: 22.9 nm
Thickness if R was read hot: 104.4 nm
Shift from hot reading: +35.7 nm
Thick-film t with half-specular surfaces: 63.22 nm
Thick-film shift from half-specular surfaces: -5.50 nm
Rough beta-Ta liner resistivity: 2000 nano-ohm metre
Ta liner thickness: 5 nm
Ta liner sheet resistance: 400 ohm per square
Shift from Ta liner current: -0.044 nm
Rough Cu2O resistivity: 1 ohm metre
Rough Cu2O thickness: 30 nm
Cu2O sheet resistance: 3.3e+07 ohm per square
Current share of Cu2O: 9.0e-09 (no unit)
Thickness variation in series: 10 percent
Mean thickness with variation: 69.52 nm
Shift from thickness variation: +0.80 nm
all good
```
